Thermal rollover of a mid-infrared InAsSb LED: a model with one temperature

Setting up

I drive a model InAsSb LED with a continuous current I and wait for steady state. The heat sink stays at a fixed temperature, and ΔT is the rise of the junction above it. One thermal resistance Rth joins junction and sink, so the model has one thermal node and one unknown temperature.

Three relations define it:

P = s I exp(−ΔT/T1)
ΔT = Rth (IV − P)
V = V0 + I Rs

P is the emitted optical power, and s is the output per unit current at ΔT = 0. The second line is the energy balance: the electrical input is IV, the light carries away P, and the rest crosses Rth as heat. I take s, T1, Rth, V0 and Rs as positive constants, independent of current and temperature, and treat Rs = 0 as a limit.

I want the current at which P peaks, and how far the efficiency has dropped there.

Closed solution for weak emission

First I take P ≪ IV and replace IV − P by IV. Two scales simplify the algebra:

I0 = T1/(Rth V0)
ρ = Rs I0/V0

With x = I/I0, the temperature rise becomes ΔT/T1 = x + ρx², and the output is

P = s I0 x exp(−x − ρx²).

The logarithm of P has the slope 1/x − 1 − 2ρx with respect to x. Its second derivative is −1/x² − 2ρ, which is negative, so a zero of the slope is the single maximum. The zero obeys

x (1 + 2ρx) = 1,

and its positive root is

xp = 2/[1 + √(1 + 8ρ)].

Back in the original quantities, the condition reads

Rth I (V0 + 2 I Rs) = T1.

The factor 2 comes from differentiating the Joule term I²Rs.

The temperature at the peak also closes neatly. The peak condition gives 2ρxp² = 1 − xp, hence

ΔT/T1 = xp + (1 − xp)/2 = (1 + xp)/2.

The output per unit current, relative to its value s at ΔT = 0, is therefore

P/(sI) = exp[−(1 + xp)/2].

Two limits

For Rs = 0 I have ρ = 0 and xp = 1. The peak sits at I = T1/(Rth V0), the junction is T1 above the sink, and P/I has fallen to 1/e = 0.368 of its initial value. The voltage is constant in this limit, so the power efficiency P/(IV) has fallen by the same factor.

For large ρ, xp approaches 1/√(2ρ). The peak current then approaches √[T1/(2 Rth Rs)], the temperature rise approaches T1/2, and P/(sI) approaches exp(−1/2) = 0.607.

Between these limits the two efficiencies part company. At the peak V/V0 = 1 + ρxp = (1 + xp)/(2xp), so P/(IV), relative to its low-current value s/V0, is

[2xp/(1 + xp)] exp[−(1 + xp)/2].

The logarithm of this expression has the slope 1/[xp(1 + xp)] − 1/2 in xp, which is positive for 0 < xp < 1. The expression reaches 1/e at xp = 1. With series resistance, then, P/I at the peak stays above 1/e of its initial value, while P/(IV) lies below 1/e of its own.

Numbers

I assume T1 = 40 K, Rth = 100 K/W, V0 = 0.4 V, Rs = 0.5 Ω and s = 0.005 W/A. These are parameters of the model LED, and the results below belong to that model.

The scales are I0 = 1.00 A and ρ = 1.25. The closed solution gives

xp = 0.463
I at the peak = 0.463 A
V at the peak = 0.632 V
ΔT at the peak = 29.3 K
P at the peak = 1.11 mW

To see the crossing, I tabulate the left side of the peak condition, L = Rth I (V0 + 2 I Rs), beside the output:

I (A) | ΔT (K) | L (K) | P (mW)
0.2 | 10.0 | 12.0 | 0.779
0.4 | 24.0 | 32.0 | 1.10
0.463 | 29.3 | 40.0 | 1.11
0.6 | 42.0 | 60.0 | 1.05
0.8 | 64.0 | 96.0 | 0.808

The output rises while L is below T1 and falls once L exceeds it. The column that passes through T1 at the peak is L, not ΔT.

At the peak P/I is 0.481 of its initial value, and P/(IV) is 0.305 of its initial value. They lie on opposite sides of 1/e, as derived.

Setting Rs = 0 and keeping the other parameters moves the peak to 1.00 A and its height to 1.84 mW. Resistance lowers the peak power for any positive ρ: at fixed I0 the height is proportional to xp exp[−(1 + xp)/2], which increases with xp up to xp = 2, and resistance brings xp below 1.

A tempting wrong condition

Suppose I set ΔT = T1, as the Rs = 0 case suggests. With resistance this means x + ρx² = 1, or

x = 2/[1 + √(1 + 4ρ)].

This lies above xp whenever ρ > 0. For the model LED it gives 0.580 A and an output of 1.07 mW, lower than the peak value in the table. The temperature rise must be T1 for Rs = 0, but it must be (1 + xp)T1/2 when resistance is present.

What a better heat path gives

I now halve Rth and leave the other parameters alone. I0 doubles, and ρ doubles with it. For Rs = 0 the peak power s T1/(e Rth V0) would double. With Rs > 0 the larger ρ reduces xp, so the factor xp exp[−(1 + xp)/2] shrinks and the peak power less than doubles. In the model LED the peak moves to 0.717 A and its height to 1.82 mW, a gain by a factor of 1.63.

Putting the emitted light back

The weak-emission step replaced IV − P by IV. I now restore P, to see which parts of the result needed that step.

Let y = Rth P/T1 and u = Rth IV/T1 = x + ρx². The three defining relations combine into

y exp(−y) = (s/V0) x exp(−u).

The right side also equals (s/V) u exp(−u). Since t exp(−t) has the maximum 1/e at t = 1, the condition s < V0 keeps the right side below 1/e at every current. For I > 0 there are then two solutions, one with y < 1 and one with y > 1. I follow the one that starts from y = 0 at I = 0, and it stays below 1:

y = −W₀[−(s/V0) x exp(−x − ρx²)].

W₀ is the principal branch of the Lambert function, defined by W₀(z) exp[W₀(z)] = z.

On this branch y increases with y exp(−y). Thus P peaks where x exp(−x − ρx²) peaks, which is the maximum already found. The peak current is unchanged, whether P is small or not.

The temperature does change. At the peak it is

ΔT/T1 = (1 + xp)/2 − y,

so the emitted light cools the junction relative to the weak-emission formula, and P/(sI) is larger by the factor exp(y).

To make the difference visible, I assume a bright version of the model with s = 0.2 W/A and the other parameters as before. Its peak is still at 0.463 A. There y = 0.126, the temperature rise is 24.2 K, and the output is 50.6 mW. Dropping P from the heat balance would have given 44.6 mW.

For Rs = 0 the efficiency factor becomes exp(−1 + y), with y = −W₀[−s/(e V0)]. The original value of s gives 0.3696, against 0.3679 for 1/e; the bright value gives 0.464. The factor tends to 1/e as s/V0 tends to zero. So the 1/e statement needs P ≪ IV, while the peak position does not.

Comparison with the general statement

The small model used a linear voltage law. I now let V(I) be any differentiable function and keep P in the heat balance. Taking the logarithm of the output law and differentiating gives

(dP/dI)(1 − Rth P/T1) = P [1/I − (Rth/T1) d(IV)/dI].

On a solution with Rth P < T1, the first bracket on the left is positive. The sign of dP/dI is then the sign of the square bracket, and P is stationary where

Rth I d(IV)/dI = T1.

A stationary point is a local maximum if I d(IV)/dI increases through T1/Rth there.

For V = V0 + I Rs the derivative is d(IV)/dI = V0 + 2 I Rs, and the general condition becomes the one solved above. Its left side increases with current from zero, so it crosses T1 once. The linear law therefore has one peak.

The condition also has a direct reading. A small fractional increase dI/I raises the prefactor sI by that same fraction. At the peak it warms the junction by T1 dI/I, and the exponential takes the same fraction away.

Result

For a steady drive, constant s, T1, Rth, V0 and Rs, and s < V0, the output on the branch starting from zero peaks at

Rth I (V0 + 2 I Rs) = T1,
I = 2 I0/[1 + √(1 + 8 Rs I0/V0)], with I0 = T1/(Rth V0).

For Rs = 0 this is I = T1/(Rth V0), and with P ≪ IV the efficiency there is 1/e of its low-current value.